Why thermal Bloch waves interfere without a laser-like phonon state

**Q.** In our pump-probe measurements a superlattice rings: the atoms have an oscillating average displacement. A heated superlattice shows nothing of the kind. How can anyone call its heat transport coherent?

**A.** Two properties share that word. One is a nonzero average amplitude, which your pump creates. The other is a fixed phase relation between waves scattered by different interfaces. Interference needs the second.

Take a harmonic chain of atomic planes with masses m_n and equal springs K, between two harmonic leads of plane mass m. Displacements u_n are measured from static equilibrium, so thermal expansion, which shifts that equilibrium without oscillating, is not counted. I set ħ = 1 and use the time factor exp(−iωt).

For one mode, let a remove a quantum. The thermal state ρ = exp(−H/k_BT)/Z is diagonal in the number of quanta, while a changes that number by one. With x = exp(−ω/k_BT), the probability of j quanta is (1−x)xʲ, hence

⟨a⟩ = 0,  ⟨a†a⟩ = x/(1−x) = n.

Since a(t) = a exp(−iωt), the average stays zero. An ideal pump displaces the state, replacing a by a + α inside averages:

⟨a⟩ = α,  ⟨a†a⟩ = ⟨(a†+α*)(a+α)⟩ = n + |α|².

The cross terms vanish because the thermal ⟨a⟩ is zero.

**Q.** If the thermal average amplitude is zero, what is left to interfere?

**A.** Let one incoming mode reach a detector by two paths with amplitudes t₁ and t₂. The outgoing operator is

b = (t₁+t₂)a + independent zero-mean inputs.

Therefore ⟨b⟩ = 0, but the part of ⟨b†b⟩ that comes from a is

|t₁+t₂|² n = (|t₁|² + |t₂|² + 2Re t₁*t₂) n.

The last term is interference. Both paths carry the same a, so its unknown phase cancels, and the phase difference between the paths remains.

A Bloch mode contains such relations between all its planes. Write its displacement as

u_n = s(f_n a + f_n* a†),

with s real and f_n the mode's complex pattern. Since ⟨aa⟩ = 0 thermally, the symmetrized correlation, meaning the average of the two operator orders, is

⟨u_n u_m⟩ = s²(2n+1) Re(f_n* f_m),

where n in the bracket is the occupation. The mean is zero, yet the relative phase of f_n and f_m is still there.

**Q.** Could I picture the thermal mode as a laser-like state whose phase I don't know?

**A.** Yes, as a mixture. Give coherent states random phases and intensities I = |α|² with probability density exp(−I/n)/n. The random phase removes every element of ρ between different quantum numbers. The probability of j quanta is

∫₀^∞ dI [exp(−I/n)/n] exp(−I) Iʲ/j!
= (1/n) [n/(1+n)]^(j+1)
= nʲ/(1+n)^(j+1).

The integral used is ∫₀^∞ Iʲ exp(−cI)dI = j!/c^(j+1), with c = (1+n)/n. Since x = n/(1+n), the result equals (1−x)xʲ, the thermal distribution. Each member of the mixture interferes in the same way, because the path amplitudes do not depend on α. This is one description of the thermal state, not evidence that each mode secretly has a definite α.

**Q.** I measure heat current, not a detector operator. Does the current keep the interference?

**A.** The power passed from plane n to plane n+1 is the spring force times the velocity:

P = K⟨(u_n − u_{n+1}) v_{n+1}⟩.

For one mode, v_m = s(−iω f_m a + iω f_m* a†). With occupation N, the symmetrized product is

⟨u_n v_m⟩ = s²(N+½) iω(f_n f_m* − f_n* f_m)
= 2ωs²(N+½) Im(f_n* f_m).

For m = n this is zero, so only the term u_n v_{n+1} contributes to P.

Now let a wave come from the left lead and be transmitted with amplitude t into an identical right lead, where f_n = t exp(ikn). For a lead of L planes, s² = 1/(2mωL). This gives the energy mL⟨v²⟩ = ω(N+½), as it must. Hence

P = K|t|²(N+½) sin k/(mL).

The lead obeys mω² = 2K(1−cos k). Differentiation gives the group velocity v_g = dω/dk = K sin k/(mω), so

P = (v_g/L) ω |t|² (N+½).

Summing over modes replaces Σ_k by L∫dk/(2π), and v_g dk = dω.

A wave from the right has f_n = exp(−ikn) + r′exp(ikn) in the right lead. The two cross terms in f_n* f_{n+1} are complex conjugates and have no imaginary part, leaving −(1−|r′|²) sin k. Energy conservation makes the scattering matrix unitary, so 1−|r′|² = |t|². With independent baths the zero-point halves cancel:

J = ∫dω/(2π) ω 𝒯(ω)[n_L(ω) − n_R(ω)],  𝒯 = |t|².

The current contains occupations, not mean amplitudes, and t is the sum over all paths. Differentiating at nearly equal temperatures gives the conductance

G = k_B ∫dω/(2π) 𝒯(ω) [(y/2)/sinh(y/2)]²,  y = ω/(k_BT).

**Q.** What would the current be if the interfaces did not interfere?

**A.** First take one interface between materials A and B, with wave numbers k and k′. Matching displacements on the two planes beside it gives

1 + r = t,  exp(ik) + r exp(−ik) = t exp(ik′).

Eliminating t,

r = [exp(ik′) − exp(ik)]/[exp(−ik) − exp(ik′)],

R = |r|² = sin²[(k′−k)/2]/sin²[(k′+k)/2].

At low frequency k is proportional to √mass. For masses 140 and 100 u, R ≈ [(√1.4−1)/(√1.4+1)]² ≈ 0.0070.

Now add intensities across M interfaces. Let F_i and B_i be the forward and backward powers after interface i, for unit incident power. The net power F_i − B_i = 𝒯 is the same everywhere. Scattering gives F_i = (1−R)F_{i−1} + RB_i, so

F_{i−1} − F_i = R(F_{i−1} − F_i + 𝒯),
F_{i−1} − F_i = R𝒯/(1−R).

Summing from F₀ = 1 to F_M = 𝒯,

1 − 𝒯 = MR𝒯/(1−R),
𝒯_inc = 1/[1 + MR/(1−R)].

For N periods M = 2N, and at large N this falls as 1/N.

**Q.** And with amplitudes?

**A.** Let P relate the forward and backward amplitudes on the left of one period to those on its right. Sending in a unit wave from the left gives P₁₁ = 1/t₁ and P₂₁ = r₁/t₁, where t₁ and r₁ now belong to the whole period. Time reversal gives P₂₂ = P₁₁* and P₁₂ = P₂₁*. Thus det P = (1−|r₁|²)/|t₁|² = 1, and the trace is real. Call it 2cos θ; in a pass band θ is the Bloch phase per period. A 2×2 matrix satisfies its own characteristic equation:

P² = 2cos θ P − 1.

Repeated multiplication gives

P^N = [sin(Nθ) P − sin((N−1)θ)]/sin θ.

This is true for N = 1. Multiplying by P and using 2cos θ sin(Nθ) − sin((N−1)θ) = sin((N+1)θ) carries it from N to N+1. The off-diagonal element of P^N is therefore P₂₁ sin(Nθ)/sin θ. Its squared size is |r_N/t_N|² = 1/𝒯_N − 1, so

1/𝒯_N = 1 + (1/𝒯₁ − 1) sin²(Nθ)/sin²θ.

In a gap θ is complex, the sines become hyperbolic, and transmission falls exponentially with N. In a pass band and for large N, χ = Nθ runs through many cycles while the other factors barely change. With A = (1/𝒯₁−1)/sin²θ and z = tan χ,

(1/π)∫₀^π dχ/(1+A sin²χ)
= (1/π)∫_{−∞}^{∞} dz/[1+(1+A)z²]
= 1/√(1+A).

The frequency-averaged transmission is thus

𝒯_∞ = |sin θ|/√(sin²θ + 1/𝒯₁ − 1),

which does not depend on N. In this ideal model, a conductance that levels off with length is the mark of Bloch modes.

**Q.** Then why not test a single layer?

**A.** A broad thermal spectrum hides the effect there. For two interfaces, repeated reflections with round-trip phase φ sum to an amplitude of size (1−R)/|1−R exp(iφ)|. Expanding it in powers of exp(iφ) and averaging over φ leaves the squares of the terms:

(1−R)² Σ_j R^(2j) = (1−R)²/(1−R²) = (1−R)/(1+R).

That is 𝒯_inc for M = 2. The interference exists at each frequency, but a uniform phase average removes it from the total.

**Q.** Please put numbers on this.

**A.** Take one longitudinal channel at 300 K, with planes 0.28 nm apart, masses of 140 and 100 u, and sound speed 4800 m/s in the heavier material. Each layer has six planes, so a period is 3.36 nm. The leads are made of the heavier material.

Sound in the lighter layer travels at 4800√1.4 ≈ 5680 m/s. Crossing one period takes 1.68 nm/4800 m/s + 1.68 nm/5680 m/s ≈ 0.65 ps. The first Bragg condition is half a cycle per period, an energy h/(2 × 0.65 ps) ≈ 0.0032 eV. The lattice calculation gives a gap from 0.00302 to 0.00336 eV. At its centre, 16 periods transmit 0.017 with amplitudes added and 0.81 with intensities added. The low-frequency R gives nearly the same incoherent value: 1/(1 + 32 × 0.0070/0.993) ≈ 0.82.

The conductances, with everything but the number of periods held fixed, are:

1 period: 68.7 coherent, 69.4 incoherent, in pW/K
4 periods: 63.0 and 62.1
16 periods: 59.6 and 47.2
64 periods: 59.3 and 26.2
256 periods: 59.3 and 9.8

Without the superlattice the channel carries 73.8 pW/K. One period differs by only 1% between the two rules. At 64 periods the ratio is 2.3, and the coherent value has reached the 59.3 pW/K given by 𝒯_∞. From 64 to 256 periods the incoherent value falls by a factor of 2.7 rather than 4, because the 1 in the denominator of 𝒯_inc still matters: at low frequency that denominator rises from about 1.9 to 4.6.

**Q.** How large is the motion that my probe would see?

**A.** Take one running Bloch mode at 0.00478 eV on a ring of 64 periods, at the plane that moves most. Its thermal occupation is n = 4.93. With u = z(a + a†) at that plane, the thermal rms displacement is z√(2n+1) = 0.00078 nm, and the mean is zero. A pump with |α|² = n doubles the number of quanta and gives a mean oscillation of amplitude 2z√n = 0.00106 nm. The ratio is 2√4.93/√10.86 ≈ 1.35.

A signal linear in displacement sees the second motion and averages the first to zero. A signal quadratic in displacement can respond to both. Ringing shows that the pump displaced a mode; it does not show how the heat is carried.

**Q.** Thermal velocities at neighbouring interfaces look uncorrelated. Doesn't that rule out interference?

**A.** No. In the classical limit the kinetic energy has no cross terms between planes, so equal-time velocities of different planes are uncorrelated. At 300 K the calculated correlation six planes apart is below 10⁻¹² of its maximum possible size. Across a light layer it reaches 0.29 with a delay of 0.35 ps; across a heavy layer it reaches 0.27 at 0.40 ps. The broadband velocity field has short equal-time coherence, but 𝒯(ω) compares paths at one frequency. Displacements of whole planes in this chain are different: long waves dominate them, so neighbouring interfaces move largely together even at equal times. This does not carry over to single atoms in a three-dimensional crystal, whose displacements at that distance are only weakly correlated.

**Q.** Has the zero-mean claim been tested without assuming the transmission formula?

**A.** Yes, by following the motion of a finite chain in time. This test uses a stronger contrast: mass ratio 0.4, three planes per layer and six periods. Random-phase thermal noise starts in one long lead, with the same ratio of k_BT to lead bandwidth as above. The transmitted share of its power is 0.036 in the first gap, where amplitudes predict 0.036 and intensities 0.576. In a window inside the lowest pass band it is 0.907, against 0.907 and 0.595. Over the whole band it is 0.668, against 0.669 and 0.478.

I also sent in pumped packets with a nonzero mean displacement. One in the pass band transmits 0.821 of its energy, as the same wave transmission predicts, and turning its phase by 90° leaves that share unchanged. A packet at the gap centre transmits 0.017, again as predicted. The pump changes the state, not the transmission function.

**Q.** When does the interference disappear?

**A.** When the paths acquire an unknown relative phase δ on the way. The interference term becomes 2Re(t₁*t₂⟨exp(iδ)⟩)n, which vanishes if δ is spread uniformly. A random initial phase is common to both paths and does no such harm.

Fixed disorder is different again. It changes the path lengths but leaves each wave's phase well defined. If each layer has a 25% chance of being one plane too thick and the same chance of being one too thin, the 64-period conductance drops from 59.3 to about 30 pW/K (29.4 as the mean of 12 random samples; single samples scatter by about 0.6 pW/K, so the last digit is not fixed). At this length that happens to be close to the incoherent 26.2 pW/K, although the calculation still adds amplitudes throughout. The closeness does not last: at 256 periods the two values are about 15 and 9.8 pW/K. A low conductance therefore does not prove that phase was lost.

**Q.** How near is this to a superlattice I could grow?

**A.** The parameters are round values in the rough regime of GaAs/AlAs, with one plane standing for a whole monolayer. The top of the lead band, 0.0226 eV, is somewhat low: the real longitudinal acoustic band of GaAs reaches roughly 0.03 eV. Optical branches and polarization mixing are left out. Layer-thickness errors break the assumption of perfect periods, and in this one-channel model the errors above halve the result.

Anharmonic scattering is the other limit at 300 K. Suppose, as a rough law, that the free path is 500 nm at 0.004 eV and falls as the inverse square of energy. It is then still 16 nm at the top of the band, so under this law the free path spans more than four periods at every energy in the model. But only 31% of the coherent heat belongs to modes whose free path exceeds the 215 nm length of 64 periods. The plateau at that length is thus an ideal harmonic value, not a prediction for a room-temperature sample.

Oblique waves matter too. In a scalar cubic model that includes them, the coherent-to-incoherent ratio at 64 periods is about 8 instead of 2.3. The intensity rule assigns zero transmission where the lighter layer has no propagating wave, while the wave solution allows tunnelling through it, but this adds less than 1% to the coherent heat. The model still assumes perfect layers and no anharmonic scattering, so the ratio should not be read as an expected enhancement in a device. The numerical output below gives the remaining digits.

Values computed for the example and the checks

```
Temperature: 300 K
Plane spacing: 0.28 nm; period: 3.36 nm
Plane masses: 140 and 100 u
Sound speed, heavy material: 4800 m/s
Thermal energy kT: 0.02585 eV
Top of lead band: 0.02257 eV
First gap: 0.00302 to 0.00336 eV
Mid-gap transmission, 16 periods, coherent: 0.0174
Mid-gap transmission, 16 periods, incoherent: 0.8098
Conductance without superlattice: 73.78 pW/K
Conductance, 1 periods, coherent / incoherent: 68.71 / 69.40 pW/K
Conductance, 4 periods, coherent / incoherent: 63.03 / 62.07 pW/K
Conductance, 16 periods, coherent / incoherent: 59.58 / 47.23 pW/K
Conductance, 64 periods, coherent / incoherent: 59.31 / 26.20 pW/K
Conductance, 256 periods, coherent / incoherent: 59.31 / 9.76 pW/K
Coherent plateau from Bloch formula: 59.30 pW/K
Ratio coherent/incoherent, 64 periods: 2.264
Bloch mode energy (theta=pi/2, branch 2): 0.00478 eV
Bloch mode thermal occupation: 4.926
Thermal rms displacement, 64-period ring: 0.000783 nm
Pumped mean amplitude, |alpha|^2=n: 0.001055 nm
Fock test, n and alpha: 1.5, 0.8
Fock test, thermal mean a: 0.000
Fock test, displaced mean a: 0.800
Fock test, displaced mean number: 2.140
Equal-time velocity correlation, 6 planes: -1.4e-13
Largest delayed correlation: 0.291
Delay of that correlation: 0.347 ps
Time test: mass ratio 0.4, 3+3 planes, 6 periods
Noise shares below: evolved / coherent / incoherent
Noise share, gap: 0.036 / 0.036 / 0.576
Noise share, pass band: 0.907 / 0.907 / 0.595
Noise share, whole band: 0.668 / 0.669 / 0.478
Packet share, pass band, evolved / formula: 0.8212 / 0.8212
Same packet, phase turned by 90 degrees: 0.8212
Packet share, gap, evolved / formula: 0.0166 / 0.0166
Transmitted/initial peak mean displacement: 0.915
Length of 64 periods: 215.0 nm
Thickness errors (+/-1 plane, 25% each): 29.44 pW/K
Standard error over 12 samples: 0.14 pW/K
Oblique waves included, coherent/incoherent: 8.04
Rough free path: 500 nm at 0.004 eV
Free path at top of lead band: 15.7 nm
Heat share with free path above one period: 1.000
Heat share with free path above 64 periods: 0.312
```
